\section*{Why a Leaky Bilayer with Matched Relaxation Times Stores No Interface Charge}

\section*{The question}

Two leaky dielectric layers are stacked between electrodes and held at a steady voltage. A current flows through both. In general free charge collects where the layers meet, yet if the ratio of permittivity to conductivity is the same in both layers, none collects there, even when the permittivities differ and the conductivities differ. Why does the current leave no charge behind?

\section*{The mechanism}

Let the $x$ axis run from layer 1 to layer 2, perpendicular to the layers. Layer $i$ has thickness $d_i$, permittivity $\varepsilon_i$ and conductivity $\sigma_i$, all constant. The layers are linear and ohmic, so the displacement and the conduction current density are
\begin{equation}
D_i=\varepsilon_iE_i,\qquad J_i=\sigma_iE_i .
\label{eq:mat}
\end{equation}
Diffusion, remanent polarization and barriers at the electrodes are left out for now. SI equations are used.

Free charge means the imbalance between mobile carriers and the fixed background that neutralizes them. A current does not by itself require such an imbalance. Let $s$ be the free charge per area at the interface. Layer 1 delivers charge to the interface at the rate $J_1$ and layer 2 removes it at the rate $J_2$, so
\begin{equation}
\frac{ds}{dt}=J_1-J_2 .
\label{eq:cons}
\end{equation}
In a steady state the two rates are equal. This says that the stored charge no longer changes; it does not say how much was stored on the way there. That amount follows from Gauss's law. A thin box around the interface has flux $D_2$ leaving on the right and $D_1$ entering on the left, hence
\begin{equation}
s=D_2-D_1 .
\label{eq:gauss}
\end{equation}

Two continuity requirements are therefore in play. Steady flow demands that $\sigma E$ be continuous. Absence of free charge demands that $\varepsilon E$ be continuous. The field has one jump at the interface, and it cannot in general satisfy both.

Suppose first that only the conductivity falls on going from layer 1 to layer 2. The poorer conductor needs a larger field to carry the same current. With equal permittivities a larger field means a larger displacement, and the additional displacement must start on positive free charge at the interface. Now let the permittivity of layer 2 fall by the same factor as its conductivity. The larger field is still needed, but in the less polarizable layer it corresponds to the same displacement as in layer 1. No additional displacement has to start at the interface, and no free charge is needed to supply it.

The same mechanism can be seen in time. Immediately after a sudden voltage step, conduction has had no time to move charge to the interface. If the stack was uncharged, $s=0$ and \eqref{eq:gauss} gives $\varepsilon_1E_1=\varepsilon_2E_2$, or
\begin{equation}
\frac{E_1}{E_2}=\frac{\varepsilon_2}{\varepsilon_1}
\qquad\text{(capacitive division).}
\label{eq:cap}
\end{equation}
In the final steady state $\sigma_1E_1=\sigma_2E_2$, or
\begin{equation}
\frac{E_1}{E_2}=\frac{\sigma_2}{\sigma_1}
\qquad\text{(resistive division).}
\label{eq:res}
\end{equation}
Interface charge is what shifts the field from the first division to the second. The two divisions coincide when $\varepsilon_2/\varepsilon_1=\sigma_2/\sigma_1$, which is the same condition as $\varepsilon_1/\sigma_1=\varepsilon_2/\sigma_2$. The initial field then already drives equal currents through both layers, and there is nothing for interface charge to correct.

\section*{The steady charge}

Define the dielectric relaxation time of each layer,
\begin{equation}
\tau_i=\frac{\varepsilon_i}{\sigma_i}.
\end{equation}
Eliminating $E_i$ from \eqref{eq:mat} gives $D_i=\tau_iJ_i$. In the steady state $J_1=J_2=J$, and \eqref{eq:gauss} becomes
\begin{equation}
\boxed{\,s=J(\tau_2-\tau_1)\,}
\label{eq:main}
\end{equation}
For nonzero current the charge vanishes if and only if the relaxation times are equal. Dividing by $D_1=J\tau_1$ gives the relative form
\begin{equation}
\frac{s}{D_1}=\frac{\tau_2}{\tau_1}-1 ,
\label{eq:rel}
\end{equation}
so a one per cent mismatch leaves an interface charge of one per cent of the displacement in layer 1.

The current follows from the voltage condition $V=E_1d_1+E_2d_2$ with $E_i=J/\sigma_i$:
\begin{equation}
J=\frac{V}{d_1/\sigma_1+d_2/\sigma_2}.
\label{eq:J}
\end{equation}
The thicknesses affect the size of the charge through $J$, but they do not enter the condition for its absence.

The condition concerns free charge at the internal interface. The electrodes still carry free charges $+D_1$ and $-D_2$ per area, as in any charged capacitor. Bound charge also remains. With $P_i=(\varepsilon_i-\varepsilon_0)E_i$, layer 1 ends at the interface with bound charge $+P_1$ and layer 2 begins there with $-P_2$, so
\begin{align}
s_{\rm b}&=P_1-P_2
=(\varepsilon_1E_1-\varepsilon_2E_2)+\varepsilon_0(E_2-E_1)\nonumber\\
&=-s+\varepsilon_0(E_2-E_1).
\label{eq:bound}
\end{align}
When $s=0$, the bound charge is $\varepsilon_0(E_2-E_1)$. It produces the jump in the field.

\section*{The approach to the steady state}

To see whether charge appears temporarily, keep $s$ as an unknown. Write the capacitance and conductance per area as
\begin{equation}
C_i=\frac{\varepsilon_i}{d_i},\qquad G_i=\frac{\sigma_i}{d_i},\qquad
\frac{C_i}{G_i}=\tau_i .
\end{equation}
The voltage across layer $i$ is $E_id_i=D_i/C_i$. With $D_2=D_1+s$,
\begin{equation}
V=\frac{D_1}{C_1}+\frac{D_1+s}{C_2}.
\end{equation}
Multiplying by $C_1C_2$ and solving for $D_1$, then adding $s$ to obtain $D_2$, gives
\begin{equation}
D_1=\frac{C_1C_2V-C_1s}{C_1+C_2},\qquad
D_2=\frac{C_1C_2V+C_2s}{C_1+C_2}.
\end{equation}
The currents are $J_i=D_i/\tau_i=D_iG_i/C_i$. Inserting them into \eqref{eq:cons},
\begin{equation}
\frac{ds}{dt}=
\frac{(G_1C_2-G_2C_1)V-(G_1+G_2)s}{C_1+C_2}.
\label{eq:ode}
\end{equation}
The first term is a source driven by the voltage, and the second is decay. For constant $V$ and $s(0)=0$ the solution is
\begin{equation}
s(t)=s_\infty\left(1-e^{-t/T}\right),\qquad
T=\frac{C_1+C_2}{G_1+G_2},
\label{eq:time}
\end{equation}
where setting $ds/dt=0$ gives
\begin{equation}
s_\infty=V\,\frac{G_1C_2-G_2C_1}{G_1+G_2}
=\frac{VG_1G_2}{G_1+G_2}\left(\frac{C_2}{G_2}-\frac{C_1}{G_1}\right).
\end{equation}
The factor before the bracket is the current \eqref{eq:J}, and the bracket is $\tau_2-\tau_1$, so \eqref{eq:main} is recovered. Since $C_i=G_i\tau_i$, the time $T$ is the average of $\tau_1$ and $\tau_2$ weighted by the conductances, and it lies between them.

For equal relaxation times, $G_1C_2-G_2C_1=G_1G_2(\tau_2-\tau_1)=0$ and $T=\tau$. Equation \eqref{eq:ode} reduces to
\begin{equation}
\frac{ds}{dt}=-\frac{s}{\tau}.
\label{eq:decay}
\end{equation}
The voltage has disappeared. An initially uncharged interface remains uncharged at every instant, and this holds for a time-dependent $V(t)$ as well, because constancy of $V$ was not used in deriving \eqref{eq:ode}. Charge placed at the interface beforehand is not held there; it decays with time $\tau$.

The opposite extreme is a blocking layer. If $\sigma_1\to0$ while layer 2 still conducts, then $G_1\to0$ and $s_\infty\to-C_1V$. All the voltage falls across layer 1, and the interface acts as the second plate of a capacitor filled by that layer. Although $J\to0$, the product $J\tau_1$ remains finite. If both layers are perfect insulators, \eqref{eq:ode} gives $ds/dt=0$: whatever charge was there stays, and the steady state depends on the history.

\section*{A gradual junction}

The interface need not be sharp. Let $\varepsilon$ and $\sigma$ vary smoothly with $x$. In the steady state $J$ is uniform and $D(x)=J\tau(x)$, so Gauss's law gives the free charge density
\begin{equation}
\rho=\frac{dD}{dx}=J\,\frac{d\tau}{dx}.
\label{eq:grad}
\end{equation}
Charge sits where the relaxation time changes. A change in permittivity or conductivity alone produces charge because it changes $\tau$; matched changes in both do not. Integrating \eqref{eq:grad} across the junction gives $J(\tau_2-\tau_1)$ whatever the shape of the transition.

A direct time integration of Gauss's law, Ohm's law and charge conservation tests this. Take a total thickness $L=200~\mu$m divided into 80 cells, with $\varepsilon=\varepsilon_1(1-0.4g)$, $\sigma=\sigma_1(1-0.6g^2)$ and $g=\{1+\exp[-12(x/L-1/2)]\}^{-1}$. With the layer-1 values and voltage of the example below, the final charge density differs from \eqref{eq:grad} by at most $6.2\times10^{-4}$ of the largest density. This is a discretization error, which falls about fourfold when the cell width is halved. If instead $\sigma$ follows the same profile as $\varepsilon$, the charge vanishes to rounding error.

\section*{Numbers for a dense and porous laminate}

Matched ratios arise naturally when both layers are made of one solid and one of them contains pores. If the permittivity of the solid is much larger than that of the pores, and the pores are not thin cracks lying across the current, they obstruct the current and the displacement in nearly the same way. Consider slightly reduced TiO$_2$ ceramic at 300~K, with round parameters. The dense layer 1 has relative permittivity 100 and conductivity $1.0\times10^{-6}$~S/cm. The porous layer 2 has 60 and $6.0\times10^{-7}$~S/cm. Each layer is 100~$\mu$m thick, and $V=1.6$~V. Both relaxation times are
\begin{equation}
\tau=\frac{100\,\varepsilon_0}{1.0\times10^{-6}~\mathrm{S/cm}}
=8.854~\mu\mathrm{s}.
\end{equation}

With $d_i=0.010$~cm, the resistances times area are $1.0\times10^4$ and $1.667\times10^4~\Omega\,\mathrm{cm}^2$. Hence
\begin{equation}
J=\frac{1.6~\mathrm{V}}{2.667\times10^4~\Omega\,\mathrm{cm}^2}
=0.060~\mathrm{mA/cm^2}.
\end{equation}
Dividing by the conductivities gives $E_1=60$~V/cm and $E_2=100$~V/cm. These are also the fields at switch-on, since $E_1/E_2=60/100$ by either \eqref{eq:cap} or \eqref{eq:res}. The displacement is the same in both layers,
\begin{equation}
D=J\tau=(6.0\times10^{-5})(8.854\times10^{-6})~\mathrm{C/cm^2}
=0.531~\mathrm{nC/cm^2},
\end{equation}
and the free interface charge is zero. The bound charge is $\varepsilon_0(E_2-E_1)=3.5$~pC/cm$^2$.

For comparison, keep the voltage, thicknesses and permittivities fixed but give layer 2 the conductivity of layer 1. Now $\tau_2=5.313~\mu$s. At switch-on the fields are again 60 and 100~V/cm, because permittivity alone sets them. Layer 1 delivers 0.060~mA/cm$^2$ to the interface while layer 2 removes 0.100~mA/cm$^2$, so the interface becomes negative. This weakens $E_2$ and strengthens $E_1$ until both are 80~V/cm. The current density is then 0.080~mA/cm$^2$, and
\begin{align}
s&=(8.0\times10^{-5})(5.313-8.854)\times10^{-6}~\mathrm{C/cm^2}\nonumber\\
&=-0.283~\mathrm{nC/cm^2}.
\end{align}
The displacements confirm it: $0.425-0.708=-0.283$~nC/cm$^2$. Because the two conductances are now equal, $T$ is the plain mean of the relaxation times, 7.08~$\mu$s. The initial imbalance of $-0.040$~mA/cm$^2$ multiplied by $T$ gives the same final charge, as \eqref{eq:time} requires.

The two stacks separate free charge from total charge. The matched stack has no free interface charge, but its field jumps, so the total charge is nonzero. The comparison stack has free charge but no field jump: by \eqref{eq:bound}, bound charge cancels it.

\section*{How well a real laminate is matched}

The permittivity is a rough value for TiO$_2$. The conductivity is a choice within a very wide range, since it depends strongly on oxygen deficiency. At fixed permittivity, a less reduced ceramic would have a relaxation time longer in inverse proportion to its conductivity. By \eqref{eq:rel}, what matters for the interface is the relative mismatch of the two layers.

Pores themselves cause a mismatch. They do not conduct, but they have relative permittivity 1, which is one hundredth of that of the solid. If that value were zero, the potential would obey the same equation in both problems and the two reduction factors would be identical. The mismatch depends on pore shape and is larger for flat pores lying across the current, because some displacement crosses a thin gap while no current does. For a periodic array of cubic pores filling 0.296 of the volume, a numerical solution gives factors of 0.596 for conductivity and 0.602 for permittivity. The resulting mismatch is 1.0\%; doubling the mesh from 24 to 48 cells per edge shifts each factor by about 0.001, but the mismatch by only 0.01 percentage points. If the porous layer is treated as uniform, with the example's conductivities, this mismatch gives an interface charge of about 5.3~pC/cm$^2$. This is only an estimate of the order of magnitude. The solid itself has the same relaxation time everywhere, so in the steady state no free charge remains inside it, not even where the layers join. The free charge sits on the pore walls, positive where the current meets a pore and negative behind it, with no net charge on any one pore. The averaged effect of these pairs acts as an interface charge, and it can be found directly. Let $g$ be the conductivity factor. In the solid $D=\tau J$ everywhere, so the averaged displacement of layer 2 exceeds $D_1=\tau J=\varepsilon_1gE_2$ only by $\varepsilon_0$ times the share of the averaged field that lies in the pores. Since $J=\sigma_1gE_2$, the solid accounts for $gE_2$ and the pores for $(1-g)E_2$. The averaged charge is therefore $(\varepsilon_0/\varepsilon_1)(1-g)/g$ of $D_1$, which for $g=0.596$ is 0.68\%, or 3.6~pC/cm$^2$. This is smaller than the uniform estimate because the permittivity factor was computed without the wall charge. For thin cracks the mismatch of the two factors overstates the averaged steady charge by much more. This picture requires pores much wider than the Debye length, estimated below as 1.5~$\mu$m. Around finer pores the charge spreads into the solid, and some of it collects where the layers join.

Ohm's law can also fail. If conduction is limited by escape from charged traps, the field lowers the trap barrier by the Poole--Frenkel amount $\sqrt{e^3E/(\pi\varepsilon_0\varepsilon_{\rm opt})}$, where $e$ is the elementary charge. For a rough optical permittivity $\varepsilon_{\rm opt}=6.5$ this is $0.089\,k_{\rm B}T$ in layer 1 and $0.115\,k_{\rm B}T$ in layer 2. Taking every escape to lie along the field, the conductivity ratio $\sigma_2/\sigma_1$ rises by 2.6\%. The relaxation time of layer 2 falls relative to that of layer 1, and $s$ becomes about $-2.6\%$ of $D$, or $-14$~pC/cm$^2$, if the small readjustment of the fields is neglected. This is an upper estimate even if such traps control the current, because escapes in other directions are helped less.

Crystal orientation matters because the permittivity of rutile is anisotropic, roughly 170 along the axis and 90 across it. A difference of 0.01 between the layers in the mean squared cosine of the axis angle shifts the permittivity by up to about $0.01\times80/100=0.8\%$. Anisotropy of the conductivity would add its own shift, which is not estimated here.

Carrier space charge is small for these thick layers. With a rough mobility of 0.1~cm$^2$/Vs, the carrier density is $6.2\times10^{13}$~cm$^{-3}$ and the Debye length is 1.5~$\mu$m, or 1.5\% of a layer. The Mott--Gurney estimate of injected current, $\tfrac98\varepsilon_1\mu E_1^2/d_1$ with mobility $\mu$, is 0.6\% of the ohmic current. At the internal interface, diffusion adds nothing if the carrier density within the solid is the same on both sides, for there is then no density gradient. In nanometre-thin superlattice layers with this carrier density, the Debye length would far exceed the thickness, and a local ohmic conductivity could not be assumed.

With the outer faces held at fixed temperature, heating inside the stack is of the order of $10^{-5}$~K and can be ignored. A uniform temperature change multiplies both conductivities by the same factor if the same solid carries the current, so it preserves the match provided the permittivities also keep their ratio. The larger field is about a thousandth of a rough breakdown field of 0.1~MV/cm. Tunnelling across a rough 3~eV gap would require 300~$\mu$m at the layer field of 100~V/cm, more than the thickness of a layer.

A contact barrier takes up part of the voltage and lowers the current, but as long as it stays close to the electrode it does not upset the match at the internal interface. Grain-boundary barriers and slow dielectric dispersion lie outside these estimates and can matter more. If grain boundaries halved the steady conductivity of layer 2 alone, at unchanged permittivity, then treating that layer as uniform gives $\tau_2=2\tau_1$ and an interface charge equal to the whole displacement in layer 1. As with the pores, this is an averaged charge: if the grains themselves keep the relaxation time of layer 1, the free charge actually sits in pairs of opposite sign on the two sides of each grain boundary, and none collects where the layers join. A common parent solid therefore does not by itself guarantee a good match. Differences in defect content can spoil it, and so can grain boundaries that add clearly different fractions to the resistance of the two layers.

\section*{When the layers are ferroelectric}

A remanent polarization breaks the proportionality between $D$ and $J$ on which the cancellation rests. Let layer $i$ have a fixed polarization $P_{{\rm r},i}$ along $x$, so that $D_i=\varepsilon_iE_i+P_{{\rm r},i}$. Ohm's law still gives $\varepsilon_iE_i=\tau_iJ_i$. In the steady state,
\begin{equation}
s=D_2-D_1=J(\tau_2-\tau_1)+P_{{\rm r},2}-P_{{\rm r},1}.
\label{eq:ferro}
\end{equation}
For matched layers the first term vanishes, but the polarization step $\Delta P=P_{{\rm r},2}-P_{{\rm r},1}$ remains. Its bound charge is $-\Delta P$, and leakage brings free charge $+\Delta P$ to compensate it. The time dependence follows from \eqref{eq:cons}:
\begin{equation}
\frac{ds}{dt}
=\frac{(D_1-P_{{\rm r},1})-(D_2-P_{{\rm r},2})}{\tau}
=-\frac{s-\Delta P}{\tau}.
\end{equation}
An interface without initial free charge therefore acquires $s=\Delta P(1-e^{-t/\tau})$.

In the matched laminate, an imposed step of 1.00~$\mu$C/cm$^2$ would attract 1.00~$\mu$C/cm$^2$ of free charge, nearly two thousand times the displacement of 0.531~nC/cm$^2$ that the voltage produces. This is a limiting case of the model, not a property of TiO$_2$. Before it is screened, such a step would set up fields of about 70~kV/cm, close to the rough breakdown field, and the charge needed to screen it is ten times that of all the carriers in layer 1. Constant conductivities, and with them the exponential approach, could not be relied on there. In a leaky ferroelectric stack with a step small enough for the ohmic model to apply, equal relaxation times would remove the charge associated with the current, while the charge that screens the polarization would remain. The numerical output below lists the values for both stacks and for the neglected effects.

\section*{Computed results}
\begin{verbatim}
Voltage: 1.60 V; temperature: 300 K
Thickness of layers 1, 2: 100, 100 um
Relative permittivity 1, 2: 100.0, 60.0
Conductivity 1, 2: 1.00e-06, 6.00e-07 S/cm
Ratio tau 1, 2: 8.854, 8.854 us
MATCHED STACK
Fields at switch-on 1, 2: 60.00, 100.00 V/cm
Steady fields 1, 2: 60.00, 100.00 V/cm
Steady current density: 0.0600 mA/cm2
Displacement 1, 2: 0.5313, 0.5313 nC/cm2
Largest free interface charge / D: 1.2e-16
Bound interface charge: 3.542 pC/cm2
COMPARISON STACK (equal conductivities)
Conductivity of layer 2: 1.00e-06 S/cm
Ratio tau of layer 2: 5.313 us
Fields at switch-on 1, 2: 60.00, 100.00 V/cm
Steady fields 1, 2: 80.00, 80.00 V/cm
Steady current density: 0.0800 mA/cm2
Displacement 1, 2: 0.7083, 0.4250 nC/cm2
Free interface charge: -0.2833 nC/cm2
Relaxation time T: 7.083 us
OTHER CHECKS
Fixed polarization step: 1.00 uC/cm2
Free charge it attracts, matched: 1.0000 uC/cm2
Graded junction, largest relative error: 6.2e-04
NEGLECTED EFFECTS
Pore volume fraction: 0.296
Pore factor, conductivity: 0.5956
Pore factor, permittivity: 0.6015
Mesh shift of conductivity factor: 9.9e-04
Pore mismatch tau2/tau1 - 1: 0.995 %
Mesh shift of mismatch: -0.0105 %
Interface charge from pore mismatch: 5.28 pC/cm2
Rough mobility: 0.10 cm2/Vs
Carrier density: 6.24e+13 cm-3
Debye length: 1.51 um
Injected / ohmic current: 0.60 %
Rough optical permittivity: 6.5 (relative)
Trap lowering 1, 2: 0.089, 0.115 kT
Conductivity-ratio shift from traps: 2.63 %
Rough heat conductivity: 3.0 W/(m K)
Temperature rise inside stack: 8.0e-06 K
Rough activation energy: 0.50 eV
Conductivity shift from heating: 5.2e-05 %
Rough permittivity along, across axis: 170, 90
Assumed texture change in mean cos^2: 0.01
Permittivity shift from texture: 0.80 %
Rough breakdown field: 0.10 MV/cm
Largest layer field / breakdown: 1.0e-03
Rough band gap: 3.0 eV
Tunnelling length gap/(e E2): 300 um
\end{verbatim}
